# Why longer precursor pulses can shorten nucleation delay in atomic layer deposition

**Q.** I grow aluminium oxide by atomic layer deposition. Each cycle has a precursor pulse, a purge, a water pulse and another purge. Lengthening the precursor pulse leaves my steady growth per cycle unchanged, so I call the pulse saturated. Yet on some substrates the longer pulse makes the film start earlier. How can a saturated pulse have anything left to do?

**A.** Your saturation curve was measured on a surface that is already film. It shows that the precursor has time to react with the film's open sites. It says nothing about how fast the same precursor reacts with the bare substrate.

Take two first-order, irreversible reactions at fixed pressure. An open film site reacts at rate $k_f$ and a bare substrate site at rate $k_s$. First order means that each unreacted site has the same chance of reacting in every short interval, so the unreacted fraction obeys $d\theta/dt'=-k\theta$ and decays exponentially. After a pulse of length $t$ the reacted fractions are

$$F=1-e^{-k_f t}\quad\text{(film)},\qquad q=1-e^{-k_s t}\quad\text{(substrate)}.$$

If $k_f t\gg1$ while $k_s t\ll1$, then $F\approx1$ but $q\approx k_s t$. Doubling the pulse hardly changes the first and nearly doubles the second.

**Q.** But if only a few per cent of the substrate reacts in each pulse, why does the film ever become complete?

**A.** The two reactions differ in what the rest of the cycle does to them. Water reopens the reacted film sites, so the film reaction starts afresh in each pulse. A substrate site, once activated, has become film and stays so. Activation therefore accumulates. If water does not itself activate the substrate, a site remains bare through $n$ pulses with probability

$$u_n=(e^{-k_s t})^n=e^{-nk_s t}.$$

The purge and water times do not appear, since no precursor is present then.

**Q.** What I measure is thickness against cycle number. I fit the late straight part and call its intercept on the cycle axis the delay. What does your picture give for that?

**A.** Let each activated site grow its own column, without spreading sideways, and let water reopen the film completely. Measure thickness in layers, one layer being the saturated growth per cycle $g$.

Two things are deposited in cycle $n$. Sites activated in that pulse, a fraction $u_{n-1}-u_n$, each hold a first layer. Sites active beforehand, a fraction $1-u_{n-1}$, each add $F$ layers on average. After $N$ cycles the thickness is

$$h_N=\sum_{n=1}^{N}(u_{n-1}-u_n)+F\sum_{n=1}^{N}(1-u_{n-1}).$$

In the first sum neighbouring terms cancel, leaving $u_0-u_N=1-u_N$. For the second, write $x=e^{-k_s t}=1-q$, so that $u_n=x^n$. The geometric series gives

$$\sum_{n=1}^{N}x^{n-1}=\frac{1-x^N}{1-x}=\frac{1-x^N}{q}.$$

Hence

$$h_N=(1-x^N)+FN-\frac{F(1-x^N)}{q}.$$

When $x^N$ has become negligible, this is a straight line:

$$h_N\to FN+1-\frac Fq=F\left[N-\left(\frac1q-\frac1F\right)\right].$$

Its slope is $F$, your steady growth per cycle, and its intercept is the delay:

$$N_d=\frac1q-\frac1F=\frac{1}{1-e^{-k_s t}}-\frac{1}{1-e^{-k_f t}}.$$

The slope contains only the fast reaction, while the delay also contains the slow one. That is why a flat growth per cycle cannot certify that the delay has stopped changing.

For a saturated film, $F=1$, and

$$N_d=\frac{1-q}{q}=\frac{x}{1-x}=\frac{1}{e^{k_s t}-1}.$$

This also equals $\sum_{n\ge1}u_n=x+x^2+\dots$, the mean number of cycles through which a site stays bare. Each such cycle costs that site one layer.

**Q.** Both terms change with pulse length. Must the delay fall?

**A.** In this model it must, provided $k_s<k_f$. Differentiate one term:

$$\frac{d}{dt}\frac{1}{1-e^{-kt}}=-\frac{k e^{-kt}}{(1-e^{-kt})^2}.$$

Since $1-e^{-kt}=2e^{-kt/2}\sinh(kt/2)$, its square is $4e^{-kt}\sinh^2(kt/2)$, and the exponentials cancel. Thus

$$\frac{dN_d}{dt}=-\frac{k_s}{4\sinh^2(k_s t/2)}+\frac{k_f}{4\sinh^2(k_f t/2)}.$$

To compare the terms, put $y=kt/2$. Each has size $(1/2t)\,y/\sinh^2y$, and

$$\frac{d}{dy}\ln\frac{y}{\sinh^2y}=\frac1y-2\coth y<0,$$

because $\tanh y<y$ makes $\coth y>1/y$. The size falls as $k$ rises, so the negative term, which has the smaller rate, is larger.

If the substrate reacts faster than the film, the intercept changes sign. With $k_s=30$ and $k_f=20\ \mathrm{s^{-1}}$ and a 0.1 s pulse, $N_d=1.052-1.157\approx-0.10$ cycles. There is then no delay to shorten.

**Q.** How strongly does the delay depend on the pulse?

**A.** Keep the film saturated and write $a=k_s t$. For small $a$,

$$\frac{1}{e^a-1}=\frac{1}{a(1+a/2+a^2/6+\dots)}=\frac1a-\frac12+\frac a{12}+\dots$$

The last coefficient comes from $(1/2)^2-1/6=1/12$. To the order kept,

$$N_d\approx\frac{1}{k_s t}-\frac12,\qquad N_d t\approx\frac1{k_s}-\frac t2.$$

The product $N_d t$ is the time for which the precursor is on during the delay. With weak activation it is close to $1/k_s$ whatever the pulse length. The substrate needs a certain total exposure, and longer pulses deliver it in fewer cycles.

In the opposite limit, $k_s t\gg1$ with $k_f t\gg1$, the delay is $N_d\approx e^{-k_s t}-e^{-k_f t}$, which reduces to $e^{-k_s t}$ only when $(k_f-k_s)t\gg1$. Activation is then nearly complete in the first pulse, and a longer one has almost nothing to remove.

**Q.** Put numbers in. Could this happen with trimethylaluminium and water on hydrogen-terminated silicon?

**A.** That surface is a candidate, because it lacks the hydroxyl groups with which trimethylaluminium reacts readily. The model treats every substrate site as equally reactive; if growth on a real wafer starts at sparse defects or residual hydroxyl groups, the numbers below do not describe it. I take rough values: 573 K, precursor pressure 0.1 Torr, $g=0.1$ nm per cycle and film density $\rho=3.0\ \mathrm{g/cm^3}$. I choose reaction probabilities per impact of $s_f=2\times10^{-3}$ on an open film site and $s_s=10^{-5}$ on a bare substrate site. These two are assumptions that set the scale of the answer, not measured results.

First find how often molecules strike the surface. For a gas of number density $p/k_BT$ and molecular mass $m$, average the velocity towards the surface over the Maxwell distribution:

$$J=\frac{p}{k_BT}\sqrt{\frac{m}{2\pi k_BT}}\int_0^\infty v\,e^{-mv^2/2k_BT}\,dv=\frac{p}{\sqrt{2\pi mk_BT}}.$$

The integral equals $k_BT/m$. With a molar mass of 72.09 g/mol, $J=1.728\times10^{19}\ \mathrm{cm^{-2}\,s^{-1}}$.

Next count sites by the aluminium atoms deposited per saturated cycle. Each $\mathrm{Al_2O_3}$ unit, of molar mass $M=101.96$ g/mol, holds two:

$$\sigma=\frac{2\rho gN_A}{M}=3.544\times10^{14}\ \mathrm{cm^{-2}}.$$

I assign the same number of sites to the substrate, so that each starts one column. The rate per site is $k=sJ/\sigma$:

$$k_f=\frac{(2\times10^{-3})(1.728\times10^{19})}{3.544\times10^{14}}=97.5\ \mathrm{s^{-1}},\qquad k_s=\frac{k_f}{200}=0.488\ \mathrm{s^{-1}}.$$

The time constants are about 0.010 s for the film and 2.05 s for the substrate. A pulse of 0.1 to 1 s lies between them. If the two reactions had equal prefactors, the factor of 200 would correspond to a barrier difference of only $k_BT\ln200=0.0494\times5.30=0.26$ eV. The result is sensitive to this choice: a difference of 0.36 eV would give column delays of about 150 and 14.5 cycles for 0.1 s and 1 s pulses.

With pressure and temperature held fixed, the column model gives:

| Pulse (s) | Activated per pulse | Delay (cycles) | On-time in delay (s) |
|---|---:|---:|---:|
| 0.1 | 4.8% | 20.0 | 2.00 |
| 0.2 | 9.3% | 9.8 | 1.95 |
| 0.5 | 21.6% | 3.6 | 1.81 |
| 1.0 | 38.6% | 1.6 | 1.59 |

For the shortest pulse, $k_s t=0.0488$ and $1/0.0488-1/2=20.0$. From 0.1 to 1 s the growth per cycle rises by 0.006% of its value, while the delay falls by a factor of 12.6. That factor exceeds 10 because of the $-1/2$, which matters more when the delay is short.

I also integrated the rate equations through each pulse, repeated the cycle and read the intercept from the resulting thickness. This gave 20.01 and 1.59 cycles for the shortest and longest pulses, in agreement with the formula.

**Q.** Should I then use one-second pulses for the whole film?

**A.** Not on this evidence. After activation the film gains almost nothing from the extra time. Use long pulses at the start and short ones afterwards. For a saturated film the delay is still $\sum_{n\ge1}u_n$, whatever the sequence of pulses, because each cycle spent bare costs one layer. After $r$ long pulses a fraction $x_L^r$ remains bare, where $x_L=e^{-k_s t_L}$. Hence

$$N_d=\sum_{n=1}^{r}x_L^n+x_L^rN_d(t_S)=(1-x_L^r)N_d(t_L)+x_L^rN_d(t_S).$$

Here $t_L$ and $t_S$ are the long and short pulse lengths, and the finite sum is $x_L(1-x_L^r)/(1-x_L)$. Five pulses of 1 s leave $0.614^5=0.087$ of the sites bare. Returning to 0.1 s pulses gives

$$N_d=0.913\times1.59+0.087\times20.0\approx3.2\ \text{cycles}.$$

Most of the gain is kept. This recipe presumes that the precursor activates the substrate and does not decompose during the long pulses.

**Q.** What if water, rather than the precursor, activates my substrate?

**A.** Then the long precursor pulse does not help. Let water activate a fraction $w$ of the remaining bare sites in each cycle, and set $k_s=0$. A site activated by water receives precursor from the next cycle onwards, so the active fraction at the start of cycle $n$ is $1-(1-w)^{n-1}$. The thickness is

$$h_N=F\sum_{n=1}^N\left[1-(1-w)^{n-1}\right]=F\left[N-\frac{1-(1-w)^N}{w}\right].$$

At late times $N_d=1/w$, with no dependence on precursor pulse length. For $w=5\%$ the simulated delay is 20.00 cycles for both 0.1 s and 1 s pulses. A delay of 20 cycles therefore does not reveal its own cause. Varying the precursor pulse at fixed water dose, and then the reverse, separates these two cases.

Fast activation by the precursor is another case without a useful gain. At $k_s=60\ \mathrm{s^{-1}}$, with $k_f$ unchanged, the delay is already 0.002 cycles for a 0.1 s pulse.

**Q.** Real nuclei are not isolated columns. Won't they spread over the inactive sites between them?

**A.** They may, and for these numbers it matters a great deal. Suppose each island also advances sideways by $g$ per cycle, with a rounded edge, and take the film as saturated. An island started in pulse $m$ at distance $d_j$ has age $N-m$ after cycle $N$. It supplies layer $l$ at our chosen spot if

$$R_{jl}\le N-m,\qquad R_{jl}=\sqrt{(l-1)^2+(d_j/g)^2}.$$

Directly above its starting site, $d_j=0$ and the island has $N-m+1$ layers, as a column would. The pulses early enough to supply layer $l$ satisfy $m\le N-R_{jl}$. Their number is $\lfloor N-R_{jl}\rfloor$ when that is positive and zero otherwise. The spot has fewer than $l$ layers if activation failed in all these pulses at all sites:

$$P_N(<l)=\exp\left[-k_s t\sum_j\max\left(0,\lfloor N-R_{jl}\rfloor\right)\right].$$

**Q.** That product lets a site activate even after another island has covered it. Isn't that double counting?

**A.** It does no harm. Suppose island $i$ covers site $j$ before an imaginary activation there in pulse $m_j$. Then $m_j\ge m_i+d_{ij}/g$. The imaginary island would supply layer $l$ at time $m_j+R_{jl}\ge m_i+d_{ij}/g+R_{jl}\ge m_i+R_{il}$. The last step is the triangle inequality. The real island arrives no later, so the imaginary one changes nothing.

I tested this against random activation on a square lattice in which covered sites could not activate. With $k_s t=0.05$, the example's site spacing of 0.531 nm and 20 cycles, the formula gave 17.27 layers and the simulation agreed within its sampling noise of about 0.02 layers. Columns without spreading gave 7.67.

**Q.** So how much of the twenty-cycle delay survives?

**A.** Much less than the column model says, but the longer pulse still helps. For 0.1 s and 1 s pulses, the mean bare time falls from 20.0 and 1.6 cycles to 6.8 and 1.5. The ratio between the pulses drops from 12.6 to about 4.5.

A limit shows why the dependence weakens. If islands reach across many sites before the surface closes, many cycles have passed, so the rounding down to whole pulses can be neglected. Then replace the sum for the first layer by an integral, with $\sigma$ sites per area:

$$\sum_j\left(N-\frac{d_j}{g}\right)_+\approx\sigma\int_0^{gN}2\pi r\left(N-\frac rg\right)dr=2\pi\sigma g^2N^3\left(\frac12-\frac13\right)=\frac{\pi\sigma g^2N^3}{3}.$$

The subscript $+$ means that negative terms are set to zero. The bare fraction is then $\exp(-\pi\sigma g^2k_s t\,N^3/3)$, so the bare time scales as $t^{-1/3}$ instead of $t^{-1}$. A tenfold longer pulse would shorten it by $10^{1/3}\approx2.2$. The example lies between the limits: in 6.8 cycles an island spreads 0.68 nm, little more than one site spacing.

**Q.** Would my intercept show the same reduction?

**A.** Not necessarily, because spreading also fills the valleys. A spot at distance $r$ from an early island has height about $\sqrt{(gN)^2-r^2}\approx gN-r^2/(2gN)$ when $gN\gg r$. Its deficit shrinks as the film thickens, so the fitted intercept depends on the thickness range. For the 0.1 s pulse, a line fitted over cycles 10 to 20 has a slope of about 1.2 layers per cycle and an intercept near 6, while one fitted over cycles 40 to 60 has a slope of about 1.0 and an intercept near 2. It is safer to count the cycles beyond $h/g$ needed to reach a stated thickness $h$:

| Thickness, model | 0.1 s pulse | 1 s pulse |
|---|---:|---:|
| 1 nm, columns | 13.7 | 1.6 |
| 1 nm, spreading | 3.9 | 1.0 |
| 5 nm, columns | 19.3 | 1.6 |
| 5 nm, spreading | 1.8 | 0.6 |

The column result for the short pulse grows towards 20 because some sites are still bare at 1 nm. With spreading it falls as valleys fill, but not to zero. The model counts only whole layers, so a site missed by the first pulse always stays at least one layer behind. For 1 s pulses such sites are 61% of the surface, so the 0.6 cycles in the last row could not be appreciably smaller in this model, however well the valleys had filled. For 0.1 s pulses the same floor is 0.95 cycles, about half of the 1.8 in that row. If island heights are not rounded down to whole layers, the spreading rows become about 3.5 and 0.9 at 1 nm and 1.3 and 0.2 at 5 nm, so part of these entries comes from the counting rule. For the short pulse, the extra cycles at 5 nm are fewer than half of those at 1 nm, so a measurement on the thicker film alone would understate the nucleation problem in a 1 nm film.

**Q.** How seriously should I take these numbers for a real wafer?

**A.** Take the mechanism as possible and the cycle counts as illustrations. The temperature, pressure, density and growth per cycle are rough inputs, and both reaction probabilities were chosen. For the 0.1 s pulse, sideways growth cuts the mean bare time by a factor of about 3, a larger factor than any omission listed below produces. Its isotropic form is doubtful when one cycle adds less than a site spacing. Other omissions, each applied separately to the column model, change the delays for 0.1 s and 1 s pulses as follows:

- A Gaussian spread of 0.05 eV in activation barriers, about the same median, raises them to 33.7 and 3.0 cycles. Slow sites dominate the average of $1/k_s$. For the short pulse this value is approached only after many hundreds of cycles: lines fitted over cycles 50 to 100 and 100 to 200 give intercepts of about 16 and 22.
- A pressure tail decaying with a time constant of 0.05 s lowers them to 13.2 and 1.5 cycles. It adds the exposure of another 0.05 s at full pressure, which matters most for the short pulse.
- Water that activates 1% of bare sites per cycle lowers them to 16.7 and 1.57 cycles.

None of these reverses the benefit of the longer pulse. Spreading can only shorten the mean bare time and the number of cycles needed to reach a given thickness, so the column values bound these two quantities. They do not bound an intercept fitted while valleys are still filling, nor the effect of uneven barriers. I have left out precursor decomposition and depletion of the gas along the reactor, so these numbers do not bound their effects.

**Q.** Then what should I check before calling a pulse saturated?

**A.** Say which surface it saturates. Measure growth per cycle on established film, and separately measure early coverage on the fresh substrate, changing the precursor pulse while holding temperature, pressure and water dose fixed. If the first is flat and the second still improves, slow activation by the precursor is a consistent explanation. It becomes a stronger one if early coverage follows the total precursor exposure while sideways growth is still small.

## Values computed for the example and the checks

```
temperature 573 K, thermal energy 0.0494 eV
precursor pressure 0.1 Torr, molar mass 72.09 g/mol
film density 3.0 g/cm3, molar mass 101.96 g/mol
saturated growth per cycle 0.1 nm
reaction probability: film 2e-03, substrate 1e-05
gas flux 1.728e+19 per cm2 per s
site density 3.544e+14 per cm2, spacing 0.531 nm
k_film 97.54 1/s, k_sub 0.4877 1/s
time constants: film 0.0103 s, substrate 2.050 s
barrier difference for equal prefactors 0.262 eV
pulse 0.1 s: growth 0.099994 nm/cycle, activated 4.76 %/pulse, delay 20.01 cycles, on-time 2.001 s
pulse 0.2 s: growth 0.100000 nm/cycle, activated 9.29 %/pulse, delay 9.76 cycles, on-time 1.952 s
pulse 0.5 s: growth 0.100000 nm/cycle, activated 21.64 %/pulse, delay 3.62 cycles, on-time 1.811 s
pulse 1.0 s: growth 0.100000 nm/cycle, activated 38.60 %/pulse, delay 1.59 cycles, on-time 1.591 s
weak-activation estimate at 0.1 s: 20.00 cycles
simulated delay: 20.01 cycles at 0.1 s, 1.59 cycles at 1.0 s
ratio of delays, short to long pulse: 12.58
rise of growth per cycle, short to long pulse: 0.0058 %
largest formula-simulation difference 3.8e-10 cycles
substrate faster than film (30 and 20 1/s, 0.1 s): delay -0.104 cycles
control, water alone activates 5 %/cycle: delay 20.00 and 20.00 cycles
control, k_sub = 60 1/s: delay 0.0024 and 0.0000 cycles
spreading test, 20 cycles, k_sub*t = 0.05: random 17.27, theory 17.27, no spreading 7.67 layers
neglected effects, short pulse then long pulse:
  mean bare time with spreading: 6.83, 1.51 cycles
  extra cycles to 1 nm: columns 13.71, 1.59; with spreading 3.89, 1.03
  extra cycles to 5 nm: columns 19.33, 1.59; with spreading 1.83, 0.62
  barrier spread 0.05 eV: delay 33.74, 2.99 cycles
  pressure tail 0.05 s: delay 13.18, 1.50 cycles
  water activates 1 %/cycle: delay 16.67, 1.57 cycles
```
